# Why One Oxide Trap Is Noisy Over a Limited Gate Range

**Q.** I sweep the gate of a small silicon transistor at low drain bias. Over part of the sweep the drain current jumps between two levels, and on either side it is quiet. I attribute the jumps to one trap in the oxide. Why does the trap fall silent? It has not gone away.

**A.** A trap makes noise when it is sometimes full and sometimes empty. Far to one side of your range it is nearly always empty, far to the other nearly always full, and in both cases the current hardly changes. So we need the probability $p$ that the trap is full.

I assume that the trap holds zero or one electron, and that it exchanges electrons with the channel alone, in equilibrium at temperature $T$ and Fermi level $E_F$. Let $F(N)$ be the free energy of a channel with $N$ electrons, so that $E_F=F(N)-F(N-1)$. Let $E_T$ be the free energy of placing an electron in the trap at the given gate voltage, including the relaxation of the surrounding lattice. Let $g$ be the number of equivalent filled states divided by the number of equivalent empty ones; $g=2$ for a single electron with free spin.

With $N$ electrons in total, the empty trap has weight $e^{-F(N)/kT}$ and the filled trap has weight $g\,e^{-[E_T+F(N-1)]/kT}$. Their ratio is

$$\frac{p}{1-p}=g\,e^{-(E_T-E_F)/kT}=e^{-x},\qquad x=\frac{E^*-E_F}{kT},$$

where $E^*=E_T-kT\ln g$ absorbs the degeneracy. Solving for $p$ gives

$$p=\frac{1}{1+e^{x}} .$$

Degeneracy therefore moves the point of equal occupation, $x=0$, but does not change the shape of the curve.

**Q.** That tells me the average. How do I get the strength of the noise?

**A.** Let $n$ be the occupation, 0 or 1. Since $0^2=0$ and $1^2=1$, we have $n^2=n$, and the average of either is $p$. Hence

$$\mathrm{Var}\,n=\langle n^2\rangle-\langle n\rangle^2=p-p^2=p(1-p).$$

Insert $p$ and $1-p=e^x/(1+e^x)$, then divide numerator and denominator by $e^x$:

$$p(1-p)=\frac{e^x}{(1+e^x)^2}=\frac{1}{(e^{x/2}+e^{-x/2})^2}=\frac14\,\mathrm{sech}^2\frac{x}{2}.$$

The last step uses $e^{x/2}+e^{-x/2}=2\cosh(x/2)$. The maximum is $1/4$, at $x=0$. For $|x|\gg1$ the variance falls as $e^{-|x|}$, which is the probability of the rarer state.

I tested this by counting states for 180 electrons shared between a trap with $g=2$ and 401 reservoir levels spaced by $0.1\,kT$. The variance agreed with the formula to $7.3\times10^{-11}$.

There is a second reading. Differentiating $p$ gives $dp/dx=-e^x/(1+e^x)^2=-p(1-p)$, so

$$\mathrm{Var}\,n=-kT\,\frac{dp}{dE^*}.$$

The trap is noisy where its mean charge responds to a shift of its level. A trap pinned full or empty neither responds nor fluctuates.

**Q.** How wide is the peak, and what would I see at its edges?

**A.** At half maximum $\cosh^2(x/2)=2$, so $x=\pm2\,\mathrm{arcosh}\sqrt2$. The full width in energy is

$$\Delta E=4\,\mathrm{arcosh}(\sqrt2)\,kT=3.53\,kT,$$

or 91.1 meV at 300 K, where $kT=25.85$ meV.

The mean times spent full and empty are in the ratio $p/(1-p)=e^{-x}$. Because $\mathrm{arcosh}\sqrt2=\ln(1+\sqrt2)$, the larger time exceeds the smaller at half maximum by the factor

$$e^{|x|}=(1+\sqrt2)^2=3+2\sqrt2=5.83 .$$

You can find these edges from the dwell times, without calibrating the current step.

**Q.** But I turn a gate voltage, not an energy. Is the range then 91 mV?

**A.** That would hold if each millivolt on the gate moved the trap by one millielectronvolt. Usually it moves less. Take a p-type substrate and an oxide of thickness $t$, with the trap at distance $z$ from the channel. Let $\psi$ be the surface potential of the silicon and $V_{ox}$ the voltage across the oxide. With flat-band voltage $V_{FB}$,

$$V_G=V_{FB}+\psi+V_{ox}.$$

The oxide field is uniform if other oxide charge is ignored, so the potential at the trap is $\psi+(z/t)V_{ox}$. A positive potential lowers an electron's energy:

$$E^*-E_F=\text{const}-q\left[\psi+\frac zt V_{ox}\right].$$

Define $s=d\psi/dV_G$. The first relation then gives $dV_{ox}/dV_G=1-s$, and the lever arm is

$$\eta=\frac1q\left|\frac{d(E^*-E_F)}{dV_G}\right|=s+\frac zt(1-s).$$

If $\eta$ changes little across the peak, the gate width is

$$\Delta V_G=\frac{3.53\,kT}{q\eta}.$$

**Q.** Where do I get $s$?

**A.** From the charge in the silicon. Let $Q(\psi)$ be its magnitude per area and $C_s=dQ/d\psi$. Gauss's law gives $C_{ox}V_{ox}=Q$, with $C_{ox}=\epsilon_{ox}/t$. Therefore $dV_G=d\psi+dQ/C_{ox}=d\psi\,(1+C_s/C_{ox})$, and

$$s=\frac{1}{1+C_s/C_{ox}} .$$

For $C_s$, write $v=kT/q$ and $u=\psi/v$. With Boltzmann statistics, acceptor density $N_A$ and intrinsic density $n_i$, the hole density is $N_Ae^{-u}$ and the electron density $(n_i^2/N_A)e^u$. Ionized acceptors make the bulk neutral at $u=0$. The net negative charge density is then $qN_AR$, with

$$R=1-e^{-u}+\left(\frac{n_i}{N_A}\right)^2(e^u-1).$$

Poisson's equation is $\psi''=qN_AR/\epsilon_s$, where here $\psi$ stands for the local potential. Multiply by $\psi'$ and integrate from the bulk, where potential and field vanish, to the surface. The left side becomes $(\psi')^2/2$. Since $Q=\epsilon_s|\psi'|$ at the surface,

$$Q^2=2\epsilon_s qN_A v\,B,\qquad B=e^{-u}+u-1+\left(\frac{n_i}{N_A}\right)^2(e^u-u-1).$$

Here $dB/du=R$. Differentiating $Q^2$ with respect to $\psi$ gives $2QC_s=2\epsilon_sqN_AR$. Replace $\epsilon_sqN_A$ by $Q^2/(2vB)$ to find $C_s=QR/(2vB)$, and use $Q=C_{ox}V_{ox}$:

$$\frac{C_s}{C_{ox}}=\frac{V_{ox}}{2v}\,\frac RB .$$

**Q.** Please put numbers in.

**A.** Take $t=3$ nm, $z=1$ nm, $N_A=5\times10^{17}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, $V_{FB}=-1.00$ V and 300 K. Suppose the noise peaks at $V_G=0.60$ V. Solving the voltage relation gives $\psi=1.024$ V, so $V_{ox}=0.60+1.00-1.024=0.576$ V.

Now $u=1.024/0.02585=39.6$ and $(n_i/N_A)^2=4\times10^{-16}$. The electron term is about 64, so $R\approx65$ and $B\approx102$. Then

$$\frac{C_s}{C_{ox}}\approx\frac{0.576}{0.0517}\times\frac{65}{102}\approx7.1,\qquad s\approx0.12 .$$

The lever arm is $\eta\approx0.12+0.88/3$; without intermediate rounding it is 0.416. The gate width is $91.1/0.416=219$ mV. A scan of the full nonlinear relation gives 217 mV, so the variation of $\eta$ matters little here.

Compare a second trap at the same depth in the same device, with its level placed so that it peaks at $V_G=0.00$ V. Now $\psi=0.708$ V and $V_{ox}=0.292$ V. Electrons are negligible, so $R\approx1$ and $B\approx u-1=26.4$. This gives $C_s/C_{ox}=0.21$, $s=0.82$ and $\eta=0.882$. The width is 103 mV, less than half of the previous one, although the energy width is unchanged. This comparison concerns the trap's occupation. At 0.00 V the transistor is far below threshold and carries very little current, so the jumps themselves would be hard to record.

In inversion the channel charge screens the silicon from the gate, and the trap moves mainly through its share $z/t$ of the oxide voltage. In the limit $s\to0$ the lever arm tends to $z/t$. A trap very close to the channel can then be noisy over a wide gate range. "Narrow" is a safe word for the energy window, but for the gate window it depends on $\eta$.

**Q.** My visible range is nearer half a volt. Is the theory wrong, or are there two traps?

**A.** Neither follows. You see noise until it sinks below your floor, which need not be at half maximum.

Express the current step as a threshold-voltage step $\delta$. When the trap captures an electron, a charge $-q$ appears at depth $z$. To restore the same channel charge, the gate must supply $+q$. Averaged over the gate area $A$, this adds a field $q/(\epsilon_{ox}A)$ between trap and gate, over a distance $t-z$. Hence

$$\delta=\frac{q(t-z)}{\epsilon_{ox}A}.$$

For a gate of 50 nm by 50 nm, $\delta=3.71$ mV. The rms noise is $\delta\sqrt{p(1-p)}=(\delta/2)\,\mathrm{sech}(x/2)$, which peaks at 1.86 mV. It exceeds a floor $s_n$, also referred to the gate and taken as constant, when $\cosh(x/2)<\delta/(2s_n)$, so the visible energy range is

$$\Delta E_{vis}=4kT\,\mathrm{arcosh}\frac{\delta}{2s_n}\qquad(\delta>2s_n).$$

With $s_n=0.50$ mV the argument is 3.71 and the range is 205 meV. For the trap centred at 0.60 V this means gate voltages from 0.38 to 0.86 V, a span of 481 mV. In this classical estimate one trap can cover nearly half a volt. Quantization of the channel electrons, discussed below, shortens the span to roughly 0.4 V, and a lower floor lengthens it.

The span reaches further above the centre than below it. In inversion $R/B$ approaches 1, so $C_s/C_{ox}$ grows with $V_{ox}$. Then $s$ and $\eta$ fall as the gate voltage rises, and a larger gate step is needed for the same energy.

For large $y$, $\mathrm{arcosh}\,y\approx\ln 2y$. A floor ten times lower therefore adds about $4kT\ln10=238$ meV; the full formula goes from 205 to 445 meV. A quieter instrument widens the range logarithmically.

**Q.** I record for a finite time. Some traps switch once a minute. Does the same curve hold for them?

**A.** Not in general. Let $c$ be the capture rate of an empty trap and $e$ the emission rate of a full one. Then $dp/dt=c(1-p)-ep$, and a deviation from equilibrium decays at the rate $k=c+e$. With $V=\mathrm{Var}\,n$, the covariance of $n$ at two times separated by $\tau$ is $Ve^{-k\tau}$.

In a record of length $\Theta$ you subtract the record's own mean $m$, not the true mean $p$. The variance left, averaged over many records, is $\langle n^2\rangle-\langle m^2\rangle=V-\mathrm{Var}\,m$. Collecting pairs of times with separation $\tau$, then integrating by parts,

$$\mathrm{Var}\,m=\frac{2V}{\Theta^2}\int_0^\Theta(\Theta-\tau)e^{-k\tau}d\tau
=\frac{2V}{\Theta^2}\left[\frac{\Theta}{k}-\frac{1-e^{-k\Theta}}{k^2}\right].$$

With $a=k\Theta$, the recorded variance is

$$V_{rec}=V\left[1-\frac2a+\frac{2(1-e^{-a})}{a^2}\right].$$

For $a\gg1$ it tends to $V$. For $a\ll1$, expanding $e^{-a}$ to third order leaves $V_{rec}\approx Va/3$: most records contain no jump at all.

The shape now depends on the kinetics. Equilibrium fixes the ratio $c/e=e^{-x}$, but not each rate. Take first the symmetric choice $c=r_0e^{-x/2}$, $e=r_0e^{x/2}$, for which $k=2r_0\cosh(x/2)$. In short records

$$V_{rec}\approx\frac14\,\mathrm{sech}^2\frac x2\cdot\frac{2r_0\Theta}{3}\cosh\frac x2=\frac{r_0\Theta}{6}\,\mathrm{sech}\frac x2 .$$

This is sech, not sech squared, and its width is $4\,\mathrm{arcosh}(2)\,kT=5.27\,kT$.

I simulated random switching at $x=1$. For $r_0\Theta=2$ the simulated variance was 0.1281 and the formula gives 0.1285; for $r_0\Theta=60$ both give 0.1937. Evaluated over $x$, the formula gives a width of $3.53\,kT$ at $r_0\Theta=1000$ and $5.24\,kT$ at $r_0\Theta=0.01$. In the second case the peak variance is only 0.0017, against 0.2498 in the first.

**Q.** And if the kinetics are not symmetric?

**A.** Suppose capture has a constant rate, $c=r_0$ and $e=r_0e^x$. Then $k=r_0(1+e^x)$. Long records are unaffected: at $r_0\Theta=1000$ the width is $3.52\,kT$, practically the same as before. In short records, however,

$$V_{rec}\approx\frac{e^x}{(1+e^x)^2}\cdot\frac{r_0\Theta(1+e^x)}{3}=\frac{r_0\Theta}{3}\,(1-p).$$

This rises to a plateau on the empty side instead of peaking at $x=0$. The plateau ends where $e^x$ is so large that $a$ is no longer small; beyond it the variance falls as $e^{-x}$. So, averaged over records, the sech-squared law holds if each record spans many relaxation times across the whole range. For a single record to show it, that record must also contain many jumps, which is a stricter demand at the edges, where one state is rare.

There is a limit at the fast end too. If the instrument averages over a time $\theta$, what survives is the variance of that average, $\mathrm{Var}\,m$ with $\Theta$ replaced by $\theta$. For $k\theta\gg1$ it is about $2V/(k\theta)$, and a trap that is very active can look quiet.

**Q.** A larger transistor shows noise at every gate voltage. Has the law failed there?

**A.** It can hold for each trap and still leave no window in the total. For independent traps with equal steps the variances add. Suppose their levels are spaced uniformly by $\Delta$. As $E_F$ moves through one spacing, the contributions of all traps together cover the whole peak once. The mean of the summed variance is therefore

$$\frac1\Delta\int_{-\infty}^{\infty}p(1-p)\,dE^*=\frac{kT}{\Delta}\int_{-\infty}^{\infty}\left(-\frac{dp}{dx}\right)dx=\frac{kT}{\Delta},$$

because $p$ falls from 1 to 0.

At 300 K and $\Delta=200$ meV the mean is 0.129, and the largest total exceeds the smallest by a factor of 6.3: separate windows are visible. At $\Delta=50$ meV, below the single-trap width of 91 meV, the mean is 0.517 and the factor is 1.003. For these evenly spaced levels the windows have merged into a nearly constant background. If the levels are scattered at random with the same mean spacing, as is more likely in a real device, the total can still vary severalfold with gate voltage. It becomes smooth only when many levels lie within one single-trap width.

**Q.** Are neighbouring traps really independent?

**A.** Their charges repel. Let two traps with equal levels cost an extra energy $U$ when both are full. With $w=e^{-x}$, the weights for zero, one and two electrons are $1$, $2w$ and $w^2e^{-U/kT}$. At the symmetric point $w=e^{U/2kT}$ they become $1$, $2e^{U/2kT}$ and $1$. The mean number is 1, and only the outer two cases deviate from it, each by one electron:

$$\mathrm{Var}(n_1+n_2)=\frac{2}{2+2e^{U/2kT}}=\frac{1}{1+e^{U/2kT}} .$$

For $U=0$ this is $1/2$, the sum of two quarters. Repulsion lowers it, since it favours exactly one electron in the pair. The symmetric point is the maximum only while $e^{U/2kT}\le2$, that is $U\le2kT\ln2$, or 35.8 meV at 300 K. For stronger repulsion the peak splits in two, and the height of each part tends to $1/4$ while the value at the centre goes to zero. At the 36.9 meV used next the splitting has barely begun and does not change the quoted loss.

At 10 nm separation, unscreened repulsion in SiO$_2$ gives $U=36.9$ meV and removes 34 % of the peak variance. If the channel acts as a perfect conductor, each charge has an opposite image at distance $2z$, and

$$U=\frac{q^2}{4\pi\epsilon_{ox}}\left[\frac1r-\frac{1}{\sqrt{r^2+4z^2}}\right]=0.72\ \text{meV},$$

with a loss of 0.7 %. The first value is an upper limit. The second is not a lower limit, because it leaves out the gate: between a conducting channel and a conducting gate the repulsion decays exponentially with distance on the scale of $t$, and at 10 nm it is far below 0.72 meV. A depleted surface screens less, but the gate, 2 nm from the traps, still screens them. Its image charges alone, at distance $2(t-z)=4$ nm in a uniform oxide, would reduce 36.9 meV to 2.6 meV.

**Q.** How far should I trust the 217 mV for a real device?

**A.** The oxide thickness, doping and gate area are rough typical values for a small silicon transistor, not those of a particular product. At this doping the depletion depth is about 50 nm, as large as the gate length, so source and drain would share the control of the silicon charge. The one-dimensional $s$ and $\eta$ neglect this and are least reliable below threshold. Depletion in a polysilicon gate is neglected as well. The oxide field at the peak is 1.92 MV/cm, well below a rough breakdown field of 10 MV/cm. Within the electrostatic model of a single trap, the assumption I sized is the classical channel. Real inversion electrons occupy quantized subbands with anisotropic mass, and at 0.60 V they are already at the onset of degeneracy: the classical surface density, about $64N_A\approx3\times10^{19}$ cm$^{-3}$, is as large as the effective density of states of the conduction band. A triangular-well estimate of these effects, with the peak held at 0.60 V, gives 188 mV, about 13 % less. That estimate is approximate too, so I would quote roughly 0.2 V.

Temperature of use matters more. At 398 K, with the peak again held at 0.60 V, the classical width is 286 mV. The ratio to 217 mV is 1.32, close to the temperature ratio of 1.33.

Exchange with the gate electrode looks negligible here. The trap is 1 nm from the channel and 2 nm from the gate. For a barrier of 3.1 eV and a tunnelling mass of half the free-electron mass, the extra nanometre multiplies the exchange rate by $2.9\times10^{-6}$ if the barrier is flat, apart from differences in the densities of states. The oxide field tilts the barrier and raises this factor severalfold, but it remains very small. For a trap near the middle of the oxide this suppression disappears. Under gate bias the two electrodes have different Fermi levels, and the equilibrium formula for $p$ then fails.

Two further cautions concern your data. Uneven current flow in a small channel can change the step severalfold; this alters the visible range through $\delta$ in the arcosh formula, and a step below $2s_n$ hides the trap altogether, but $\mathrm{Var}\,n$ is unchanged. And a trap with additional internal states need not follow the two-state kinetics used for finite records.

**Q.** What should I measure to decide whether equilibrium occupation sets my range?

**A.** Measure the mean full and empty times at several gate voltages, in records containing many jumps. In equilibrium the logarithm of the ratio of full to empty time is $-x$, and its slope against gate voltage is $q\eta/kT$. This gives $\eta$ without assuming a trap depth. Then subtract the variance of the background noise, divide the rest by the square of the locally measured step, and compare the result with $\frac14\mathrm{sech}^2(x/2)$. A two-state signal in a sufficiently long record must agree; a clear disagreement can come from further states, too short a record, averaging by the instrument, or an error in the background or the step. That agreement does not prove equilibrium, because $p(1-p)$ holds for any two-state signal. As a further check, repeat at another temperature: in equilibrium the slope follows $\eta/T$, with $\eta$ recalculated for that temperature. A failure speaks against the simple equilibrium picture, but success does not prove it, since a trap that also exchanges electrons with the gate can show nearly the same scaling while it is mostly empty. Look also at the full range of $p$. If the trap keeps losing electrons to a gate whose Fermi level lies far below it, its occupation levels off below 1 instead of approaching 1. The numerical output below lists the values used here.

## Computed values

```
Temperature: 300 K; kT: 25.85 meV
Oxide thickness: 3.0 nm; trap depth: 1.0 nm
Gate length and width: 50 nm each
Acceptors: 5.0e+17 cm^-3; flat-band voltage: -1.00 V
Intrinsic density: 1.0e+10 cm^-3; trap degeneracy ratio: 2
Relative permittivity Si, SiO2: 11.7, 3.9
Canonical counting, largest variance error: 7.3e-11
Half-maximum width: 3.5255 kT = 91.1 meV
Dwell-time ratio at half maximum: 5.828
Record r0*length=2, x=1: simulated 0.1281, formula 0.1285
Record r0*length=60, x=1: simulated 0.1937, formula 0.1937
Width, long record (r0*length=1000): 3.526 kT
Same, constant capture rate: 3.524 kT
Width, short record (r0*length=0.01): 5.244 kT
Peak variance, long and short record: 0.2498, 0.00166
Trap centred at gate voltage 0.60 V:
  surface potential 1.024 V; flat-band E_T-E_F 1.234 eV
  lever arm 0.416
  gate width: formula 219 mV, full scan 217 mV
Trap centred at gate voltage 0.00 V:
  surface potential 0.708 V; flat-band E_T-E_F 0.823 eV
  lever arm 0.882
  gate width: formula 103 mV, full scan 102 mV
For the trap centred at 0.60 V:
Threshold step: 3.71 mV; peak rms noise: 1.86 mV
Noise floor: 0.50 mV; visible energy range: 205 meV
Visible gate range: 0.38 to 0.86 V, 481 mV wide
Visible energy range, floor ten times lower: 445 meV
Level spacing 200 meV: mean variance 0.129, max/min 6.253
Level spacing 50 meV: mean variance 0.517, max/min 1.003
Gate width with subband estimate: 188 mV
Gate width at 398 K, classical: 286 mV
Oxide field at peak: 1.92 MV/cm
Tunnelling exponent factor, gate/channel exchange: 2.9e-06
Pair energy at 10 nm, bare: 36.9 meV
Pair energy with conducting channel: 0.72 meV
Loss of peak pair variance, bare: 34.2 %
Loss of peak pair variance, conducting channel: 0.69 %
```
